# Thouless theorem: Slater determinants as exponentials of single excitations: verification in Python

```python
"""Thouless theorem, tested in the full fermion Fock space.

Result under test: for an M x N orbital matrix Phi with invertible upper
block Phi_occ and lower block Phi_virt,
    |Phi> = det(Phi_occ) exp(sum_ai Z_ai c_a^dagger c_i) |Phi0>,
    Z = Phi_virt Phi_occ^-1,
where |Phi0> fills the first N of M orthonormal spin orbitals, i is an
occupied and a a virtual orbital. Z is a local coordinate on the Grassmann
manifold of N-dimensional subspaces. Fock-space states are built by applying
creation operators to the vacuum, independently of the determinant formulas.
"""
from itertools import combinations
import numpy as np
from scipy.linalg import expm

rng = np.random.default_rng(7)


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


def annihilation_operators(M):
    """Jordan-Wigner matrices for M fermion modes."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    operators = []
    for p in range(M):
        matrix = np.eye(1)
        for q in range(M):
            factor = parity if q < p else lower if q == p else np.eye(2)
            matrix = np.kron(matrix, factor)
        operators.append(matrix)
    return operators


def determinant_state(Phi, c):
    """Apply the orbital creators to the vacuum, last column first."""
    state = np.zeros(c[0].shape[0], dtype=complex)
    state[0] = 1.0
    for column in Phi.T[::-1]:
        state = sum(x * (op.T @ state) for x, op in zip(column, c))
    return state


def filled_state(orbitals, c):
    return determinant_state(np.eye(len(c))[:, list(orbitals)], c)


def excitation_operator(Z, occupied, virtual, c):
    return sum(Z[m, n] * c[a].T @ c[i]
               for m, a in enumerate(virtual)
               for n, i in enumerate(occupied))


def coordinates(Phi, occupied):
    virtual = [p for p in range(len(Phi)) if p not in occupied]
    return Phi[virtual] @ np.linalg.inv(Phi[list(occupied)]), virtual


def exponential_state(Z, occupied, virtual, c):
    T = excitation_operator(Z, occupied, virtual, c)
    return expm(T) @ filled_state(occupied, c)


def projector(Phi):
    return Phi @ np.linalg.inv(Phi.conj().T @ Phi) @ Phi.conj().T


def graph_matrix(Z):
    return np.vstack([np.eye(Z.shape[1]), Z])


def propagate(B, Z):
    """New coordinates and overlap factor after a one-body propagator."""
    N = Z.shape[1]
    denominator = B[:N, :N] + B[:N, N:] @ Z
    numerator = B[N:, :N] + B[N:, N:] @ Z
    return numerator @ np.linalg.inv(denominator), np.linalg.det(denominator)


def one_body_operator(K, c):
    M = len(c)
    return sum(K[p, q] * c[p].T @ c[q] for p in range(M) for q in range(M))


def close(x, y, tolerance=1e-9):
    scale = max(1.0, np.max(np.abs(x)), np.max(np.abs(y)))
    return np.max(np.abs(np.asarray(x) - np.asarray(y))) < tolerance * scale


def test_case(M, N):
    c = annihilation_operators(M)
    for p in range(M):
        for q in range(M):
            assert close(c[p] @ c[q].T + c[q].T @ c[p],
                         (p == q) * np.eye(2**M))
            assert close(c[p] @ c[q] + c[q] @ c[p], np.zeros((2**M, 2**M)))
    occ = list(range(N))
    Phi = random_complex(M, N)
    state = determinant_state(Phi, c)
    reference = filled_state(occ, c)
    Z, virt = coordinates(Phi, occ)
    T = excitation_operator(Z, occ, virt, c)
    overlap = np.vdot(reference, state)

    # Theorem, and the same theorem for every other choice of reference.
    assert close(overlap, np.linalg.det(Phi[:N]))
    for J in combinations(range(M), N):
        minor = np.linalg.det(Phi[list(J)])
        assert close(np.vdot(filled_state(J, c), state), minor)
        ZJ, rest = coordinates(graph_matrix(Z), J)
        assert close(minor * exponential_state(ZJ, J, rest, c), state, 1e-8)

    # Exact similarity transformation of the creation operators.
    forward, backward = expm(T), expm(-T)
    for n, i in enumerate(occ):
        shifted = c[i].T + sum(Z[m, n] * c[a].T for m, a in enumerate(virt))
        assert close(forward @ c[i].T @ backward, shifted)
    for a in virt:
        assert close(forward @ c[a].T @ backward, c[a].T)

    # The series on the reference ends at order rank(Z), which is at most
    # min(N, M-N) and equals it for the generic Z used here.
    power = reference
    for _ in range(min(N, M - N)):
        power = T @ power
    assert np.linalg.norm(power) > 1e-6
    assert np.linalg.norm(T @ power) < 1e-10 * np.linalg.norm(power)

    # Single and double excitation amplitudes taken from the Fock state.
    for m, a in enumerate(virt):
        for n, i in enumerate(occ):
            single = c[a].T @ c[i] @ reference
            assert close(np.vdot(single, state) / overlap, Z[m, n])
    for m, k in combinations(range(M - N), 2):
        for n, l in combinations(range(N), 2):
            double = (c[virt[m]].T @ c[occ[n]] @ c[virt[k]].T @ c[occ[l]]
                      @ reference)
            expected = Z[m, n] * Z[k, l] - Z[m, l] * Z[k, n]
            assert close(np.vdot(double, state) / overlap, expected)

    # Mixing the columns changes only the scalar in front.
    G = random_complex(N, N)
    assert close(determinant_state(Phi @ G, c), np.linalg.det(G) * state)
    assert close(coordinates(Phi @ G, occ)[0], Z)

    # One-body density matrix from Fock space gives the projector and Z.
    norm2 = np.vdot(state, state)
    P = np.array([[np.vdot(state, c[q].T @ c[p] @ state) / norm2
                   for q in range(M)] for p in range(M)])
    assert close(P, projector(graph_matrix(Z)))
    assert close(P[N:, :N] @ np.linalg.inv(P[:N, :N]), Z, 1e-8)

    # All N(M-N) complex coordinates move the subspace independently.
    Z0, step, columns = 0.5 * random_complex(M - N, N), 1e-5, []
    for m in range(M - N):
        for n in range(N):
            for unit in (1.0, 1j):
                dZ = np.zeros_like(Z0)
                dZ[m, n] = step * unit
                dP = (projector(graph_matrix(Z0 + dZ))
                      - projector(graph_matrix(Z0 - dZ))) / (2 * step)
                columns.append(np.r_[dP.real.ravel(), dP.imag.ravel()])
    rank = np.linalg.matrix_rank(np.array(columns), tol=1e-6)
    assert rank == 2 * N * (M - N)

    # Overlap of two exponentials, and propagation by a one-body operator.
    other = exponential_state(Z0, occ, virt, c)
    assert close(np.vdot(reference, other), 1.0)
    assert close(np.vdot(other, forward @ reference),
                 np.linalg.det(np.eye(N) + Z0.conj().T @ Z))
    K = 0.3 * random_complex(M, M)
    evolved = expm(one_body_operator(K, c)) @ state
    Znew, factor = propagate(expm(K), Z)
    assert close(factor * overlap * exponential_state(Znew, occ, virt, c),
                 evolved, 1e-8)

    # A determinant orthogonal to the reference lies on the patch boundary.
    singular = random_complex(M, N)
    singular[0] = singular[1]
    edge = determinant_state(singular, c)
    assert abs(np.vdot(reference, edge)) < 1e-11
    assert max(abs(np.vdot(filled_state(J, c), edge))
               for J in combinations(range(M), N)) > 1e-3
    distances = []
    for epsilon in (1e-4, 1e-5):
        near = singular + epsilon * np.eye(M, N)
        assert abs(np.vdot(reference, determinant_state(near, c))) > 1e-9
        distances.append(np.linalg.norm(projector(near) - projector(singular)))
    assert abs(distances[0] / distances[1] - 10) < 0.5


cases = [(6, 3), (6, 2), (5, 3)]
for M_test, N_test in cases:
    test_case(M_test, N_test)


def show(label, matrix, digits=6):
    print(label)
    for row in np.atleast_2d(matrix):
        print("   " + " ".join(f"{x:11.{digits}f}" for x in row))


print("All quantities are dimensionless unless a unit is shown")
print("Fock-space test cases (M, N):", cases)
c4 = annihilation_operators(4)
Phi4 = np.array([[2.0, 1.0], [1.0, 2.0], [1.0, 0.0], [1.0, 3.0]])
state4 = determinant_state(Phi4, c4)
ref4 = filled_state([0, 1], c4)
Z4, virt4 = coordinates(Phi4, [0, 1])
T4 = excitation_operator(Z4, [0, 1], virt4, c4)
overlap4 = np.vdot(ref4, state4).real
assert close(overlap4 * expm(T4) @ ref4, state4)
show("Orbital matrix Phi (rows = orbitals 1 to 4):", Phi4, 0)
print(f"Overlap <Phi0|Phi> from Fock space: {overlap4:.6f}")
show("Inverse of Phi_occ:", np.linalg.inv(Phi4[:2]))
show("Z (rows = orbitals 3,4; columns = orbitals 1,2):", Z4)
print("Amplitudes on c_p^dagger c_q^dagger|0>: raw, divided by overlap")
for p, q in combinations(range(4), 2):
    amplitude = np.vdot(filled_state([p, q], c4), state4).real
    print(f"   p,q = {p+1},{q+1}: {amplitude:10.6f} {amplitude/overlap4:10.6f}")
norm4 = np.linalg.norm(state4)
gram = np.linalg.det(np.eye(2) + Z4.T @ Z4)
assert close(norm4**2, overlap4**2 * gram)
print(f"det Z = {np.linalg.det(Z4):.6f}")
print(f"det(1 + Z^T Z) = {gram:.6f}")
print(f"Norm of |Phi> = {norm4:.6f}, squared = {norm4**2:.6f}")
print(f"Normalised overlap with reference = {overlap4/norm4:.6f}")
linear = overlap4 * (ref4 + T4 @ ref4)
lost = np.linalg.norm(state4 - linear)**2 / norm4**2
print(f"Weight lost when exp(T) is cut to 1+T = {lost:.6f}")
Z34, rest34 = coordinates(Phi4, [2, 3])
overlap34 = np.vdot(filled_state([2, 3], c4), state4).real
assert close(overlap34 * exponential_state(Z34, [2, 3], rest34, c4), state4)
assert close(Z34, np.linalg.inv(Z4))
show("Z for reference 3,4 (rows = 1,2; columns = 3,4):", Z34)

hopping, field = 0.1, 0.2
K4 = hopping * (np.eye(4, k=1) + np.eye(4, k=-1))
K4 += field * np.diag([1.0, -1.0, 1.0, -1.0])
B4 = expm(K4)
Zstep, ratio = propagate(B4, Z4)
evolved4 = expm(one_body_operator(K4, c4)) @ state4
assert close(np.vdot(ref4, evolved4), ratio * overlap4)
assert close(ratio * overlap4 * exponential_state(Zstep, [0, 1], virt4, c4),
             evolved4)
print(f"Propagator exponent: neighbour hopping {hopping}, "
      f"alternating field +/-{field} (+ on orbital 1)")
show("Propagator B = exp(K):", B4)
show("Z after the step:", Zstep)
print(f"Overlap factor = {ratio:.6f}, new overlap = {ratio*overlap4:.6f}")

print("Orbital 1 rotated into orbital 3: angle, overlap, Z_31, state norm")
for degrees in (30.0, 60.0, 89.0, 89.9):
    angle = np.radians(degrees)
    rotated = np.eye(4, 2)
    rotated[0, 0], rotated[2, 0] = np.cos(angle), np.sin(angle)
    direct = determinant_state(rotated, c4)
    Zrot, _ = coordinates(rotated, [0, 1])
    s = np.vdot(ref4, direct).real
    rebuilt = s * exponential_state(Zrot, [0, 1], virt4, c4)
    assert close(rebuilt, direct)
    assert close(s, np.cos(angle)) and close(Zrot[0, 0], np.tan(angle))
    print(f"   {degrees:5.1f} deg {s:10.6f} {Zrot[0, 0]:12.6f} "
          f"{np.linalg.norm(rebuilt):10.6f}")
edge4 = determinant_state(np.eye(4)[:, [2, 1]], c4)
assert abs(np.vdot(ref4, edge4)) < 1e-14
print(f"At 90 deg: overlap = {abs(np.vdot(ref4, edge4)):.6f}, "
      f"state norm = {np.linalg.norm(edge4):.6f}")
print("ALL CHECKS PASSED")
```

It prints:

```
All quantities are dimensionless unless a unit is shown
Fock-space test cases (M, N): [(6, 3), (6, 2), (5, 3)]
Orbital matrix Phi (rows = orbitals 1 to 4):
             2           1
             1           2
             1           0
             1           3
Overlap <Phi0|Phi> from Fock space: 3.000000
Inverse of Phi_occ:
      0.666667   -0.333333
     -0.333333    0.666667
Z (rows = orbitals 3,4; columns = orbitals 1,2):
      0.666667   -0.333333
     -0.333333    1.666667
Amplitudes on c_p^dagger c_q^dagger|0>: raw, divided by overlap
   p,q = 1,2:   3.000000   1.000000
   p,q = 1,3:  -1.000000  -0.333333
   p,q = 1,4:   5.000000   1.666667
   p,q = 2,3:  -2.000000  -0.666667
   p,q = 2,4:   1.000000   0.333333
   p,q = 3,4:   3.000000   1.000000
det Z = 1.000000
det(1 + Z^T Z) = 5.444444
Norm of |Phi> = 7.000000, squared = 49.000000
Normalised overlap with reference = 0.428571
Weight lost when exp(T) is cut to 1+T = 0.183673
Z for reference 3,4 (rows = 1,2; columns = 3,4):
      1.666667    0.333333
      0.333333    0.666667
Propagator exponent: neighbour hopping 0.1, alternating field +/-0.2 (+ on orbital 1)
Propagator B = exp(K):
      1.226780    0.101003    0.005381    0.000168
      0.101003    0.828148    0.101171    0.004711
      0.005381    0.101171    1.232161    0.101003
      0.000168    0.004711    0.101003    0.823438
Z after the step:
      0.679990   -0.260337
     -0.402129    1.724402
Overlap factor = 0.970446, new overlap = 2.911339
Orbital 1 rotated into orbital 3: angle, overlap, Z_31, state norm
    30.0 deg   0.866025     0.577350   1.000000
    60.0 deg   0.500000     1.732051   1.000000
    89.0 deg   0.017452    57.289962   1.000000
    89.9 deg   0.001745   572.957213   1.000000
At 90 deg: overlap = 0.000000, state norm = 1.000000
ALL CHECKS PASSED
```
